# Massless and massive interface states of a tanh band-inverting junction: a program that tests the result

```python
"""
Band-inverting junction: bound states of the Dirac envelope Hamiltonian
  H = D(z) tau_z + hv tau_x (sigma_x kx + sigma_y ky + sigma_z kz),
  D(z) = D0 tanh(z/l),  kz = -i d/dz.
Result under test, with s = D0 l / hv and integers 0 <= n < s:
  E = +-sqrt(E_n^2 + (hv k)^2),  E_n = D0 sqrt(1 - (1 - n/s)^2).
n = 0 is one massless cone; n >= 1 are massive, twofold degenerate branches,
present only if l > hv/D0.
Symbols: D0 half gap (eV), hv = hbar*velocity (eV nm), l tanh length (nm),
k in-plane wavevector (1/nm). Energies are in eV inside the program.
The numerical side is a ring holding one junction and one distant antijunction,
so every single-junction multiplicity appears there twice.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

D0, hv, ell = 0.10, 0.30, 10.0
kx, ky = 0.08, 0.06
k = np.hypot(kx, ky)
s = D0 * ell / hv
N_GRID, RING = 201, 400.0

one = np.eye(2)
px = np.array([[0, 1], [1, 0]], complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0, -1.0])


def ring_matrix(length, ring, qx=0.0, qy=0.0, hvz=hv, offset=0.0,
                asym=0.0, quadratic=0.0):
    """Dirac matrix on the ring; odd Fourier grid, hence no doublers.
    offset: midgap shift amplitude; asym: constant added to the half gap;
    quadratic: coefficient of k^2 tau_z; hvz: hbar*velocity along z."""
    z = -ring / 2 + ring / N_GRID * np.arange(N_GRID)
    shape = (np.tanh((z + ring / 4) / length)
             - np.tanh((z - ring / 4) / length) - 1)
    q = 2 * np.pi * np.fft.fftfreq(N_GRID, ring / N_GRID)
    ft = np.fft.fft(np.eye(N_GRID), axis=0)
    kz = np.fft.ifft(q[:, None] * ft, axis=0)
    kz2 = np.fft.ifft(q[:, None]**2 * ft, axis=0)
    unit = np.eye(N_GRID)
    mass = np.diag(D0 * shape + asym) + quadratic * (
        kz2 + (qx**2 + qy**2) * unit)
    h = np.kron(np.kron(pz, one), mass)
    h = h + np.kron(np.kron(px, pz), hvz * kz)
    h = h + np.kron(np.kron(px, qx * px + qy * py), hv * unit)
    h = h + np.kron(np.eye(4), np.diag(offset * shape))
    return z, (h + h.conj().T) / 2


def level(n, hvz=hv):
    """Derived minimum energy of branch n."""
    return D0 * np.sqrt(1 - (1 - n * hvz / (D0 * ell))**2)


# Ladder identity, acting on an arbitrary function
x, a = sp.symbols("x a", real=True)
f = sp.Function("f")(x)


def lower(c, g):
    return sp.diff(g, x) + c * sp.tanh(x) * g


def lift(c, g):
    return -sp.diff(g, x) + c * sp.tanh(x) * g


ladder = lower(a, lift(a, f)) - lift(a - 1, lower(a - 1, f)) - (2 * a - 1) * f
assert sp.expand(ladder.doit()) == 0


# Bound-state count from the zeros of the solution at the continuum edge
def edge_zeros(strength):
    def rhs(t, y):
        return [y[1], -strength / np.cosh(t)**2 * y[0]]
    sol = solve_ivp(rhs, (-20, 80), [1.0, 0.0], rtol=1e-9, atol=1e-11,
                    t_eval=np.linspace(-20, 80, 5001))
    assert sol.success
    return int(np.sum(sol.y[0, 1:] * sol.y[0, :-1] < 0))


threshold_counts = {}
for ratio in (0.5, 0.95, 1.05, 1.95, 2.05, s):
    plus = edge_zeros(ratio * (ratio + 1))
    minus = edge_zeros(ratio * (ratio - 1))
    allowed = sum(1 for n in range(20) if n < ratio)
    assert plus == allowed and minus == allowed - 1
    threshold_counts[ratio] = minus

# Full Dirac spectrum at finite in-plane wavevector
z, matrix = ring_matrix(ell, RING, kx, ky)
energy, vectors = np.linalg.eigh(matrix)
edge = np.hypot(D0, hv * k)
bound = np.where((energy > 0) & (energy < edge))[0]
ns = [n for n in range(20) if n < s]
expected = np.concatenate([
    np.full(2 if n == 0 else 4, np.hypot(level(n), hv * k)) for n in ns])
assert len(bound) == len(expected)
# tolerance: overlap of the shallowest level with the antijunction
deviation = np.max(np.abs(energy[bound] - expected))
assert deviation < 3e-5

# One massless and two massive states per junction and positive branch
half = np.tile(z < 0, 4).astype(float)
start = 0
numeric_levels = []
for n in ns:
    size = 2 if n == 0 else 4
    pick = bound[start:start + size]
    sub = vectors[:, pick]
    weight, mix = np.linalg.eigh(sub.conj().T @ (half[:, None] * sub))
    ideal = np.repeat([0.0, 1.0], size // 2)
    assert np.allclose(weight, ideal, atol=1e-2)
    numeric_levels.append(np.mean(energy[pick]))
    if n == 0:
        state = sub @ mix[:, -1]
    if n < 2:
        density = np.sum(np.abs(sub.reshape(4, N_GRID, size))**2, axis=(0, 2))
        u = (z[z < 0] + RING / 4) / ell
        if n == 0:
            parts = [np.cosh(u)**(-2 * s)]
        else:
            parts = [np.tanh(u)**2 * np.cosh(u)**(-2 * (s - 1)),
                     np.cosh(u)**(-2 * (s - 1))]
        formula = sum(p / p.sum() for p in parts)
        assert np.max(np.abs(density[z < 0] - formula)) < 1e-5
    start += size


def mean(op):
    return np.vdot(state, np.kron(op, np.eye(N_GRID)) @ state).real


chirality = mean(np.kron(py, pz))
spin_x, spin_y = mean(np.kron(px, px)), mean(np.kron(px, py))
assert abs(chirality - 1) < 1e-5
assert abs(spin_x - kx / k) < 1e-5 and abs(spin_y - ky / k) < 1e-5

# A junction narrower than the threshold keeps the cone only
narrow = 0.8 * hv / D0
e_narrow = np.linalg.eigvalsh(ring_matrix(narrow, 120.0, kx, ky)[1])
in_gap = e_narrow[(e_narrow > 0) & (e_narrow < edge)]
assert len(in_gap) == 2 and np.allclose(in_gap, hv * k, atol=1e-5)

# Wide-junction limit
wide_E1 = np.sqrt(2 * hv * D0 / ell)
big = 1e4
exact_big = D0 * np.sqrt(1 - (1 - 1 / big)**2)
assert abs(exact_big / (D0 * np.sqrt(2 / big)) - 1) < 1e-4


# Neglected effects: midgap offset, unequal gaps, a k^2 tau_z term and anisotropy
# from the full Dirac matrix; the field from a tunnelling integral for the
# massless state only, which does not show that the massive levels survive
def first_positive(**options):
    e = np.linalg.eigvalsh(ring_matrix(ell, RING, **options)[1])
    return e[e > 1e-3][0], e


shift = 0.02
E1_offset, _ = first_positive(offset=shift)
cone_offset, _ = first_positive(offset=shift, qx=kx, qy=ky)
speed_ratio = cone_offset / (hv * k)
assert abs(speed_ratio - np.sqrt(1 - (shift / D0)**2)) < 1e-5

asym = 0.01
E1_asym, e_asym = first_positive(asym=asym)
assert np.sum(np.abs(e_asym) < 1e-6) == 4
n_asym = np.sum((e_asym > 1e-3) & (e_asym < D0 - asym)) / 4

remote = 0.10
E1_remote, e_remote = first_positive(quadratic=remote)
assert np.sum(np.abs(e_remote) < 1e-6) == 4

mass_ratio = 10.0
hv_slow = hv / np.sqrt(mass_ratio)
E1_slow, _ = first_positive(hvz=hv_slow)
assert abs(E1_slow - level(1, hv_slow)) < 3e-5
s_slow = D0 * ell / hv_slow
n_slow = int(np.ceil(s_slow)) - 1

kB = const.k / const.e
occupation = {T: 1 / (np.exp(level(1) / (kB * T)) + 1) for T in (77, 300)}

field = 1e-3  # V/nm


def gap_margin(t):
    return D0 * np.tanh(t / ell) - field * t


turn = brentq(gap_margin, ell, 2 * D0 / field)


def decay(t):
    inside = (D0 * np.tanh(t / ell))**2 - (field * t)**2
    return np.sqrt(max(inside, 0.0)) / hv


exponent = 2 * quad(decay, 0, turn, limit=200)[0]

velocity = hv * const.e * 1e-9 / const.hbar
fwhm = 2 * ell * np.arccosh(2**(1 / (2 * s)))
fill = (level(1) / hv)**2 / (4 * np.pi) * 1e14

print(f"half gap D0 = {1e3*D0:.1f} meV")
print(f"hbar v = {hv:.2f} eV nm")
print(f"velocity v = {velocity:.3e} m/s")
print(f"tanh length l = {ell:.1f} nm")
print(f"10-90 percent width = {2*ell*np.arctanh(0.8):.2f} nm")
print(f"threshold length hbar v/D0 = {hv/D0:.2f} nm")
print(f"ratio s = {s:.4f}")
print(f"number of massive levels = {len(ns)-1}")
for n in ns:
    print(f"E_{n} at k=0, formula = {1e3*level(n):.2f} meV")
for n in ns:
    print(f"amplitude decay length, n={n} = {ell/(s-n):.2f} nm")
print(f"wide-junction estimate of E_1 = {1e3*wide_E1:.2f} meV")
print(f"massless-state density FWHM = {fwhm:.2f} nm")
print(f"test wavevector k = {k:.3f} 1/nm")
for n, value in zip(ns, numeric_levels):
    print(f"E(k), n={n}, diagonalized = {1e3*value:.3f} meV")
    print(f"E(k), n={n}, formula = {1e3*np.hypot(level(n), hv*k):.3f} meV")
print(f"continuum edge at k = {1e3*edge:.3f} meV")
print(f"largest level deviation = {1e3*deviation:.1e} meV")
print(f"massless state: chirality = {chirality:.4f}")
print(f"pseudospin x, y = {spin_x:.4f}, {spin_y:.4f}")
for ratio, count in threshold_counts.items():
    print(f"massive levels counted at s={ratio:.3f}: {count}")
print(f"narrow test junction l = {narrow:.2f} nm: cone only")
print(f"sheet density filling cone to E_1 = {fill:.2e} cm^-2 per valley")
print(f"midgap offset amplitude = {1e3*shift:.1f} meV")
print(f"  E_1 = {1e3*E1_offset:.2f} meV, cone speed ratio = {speed_ratio:.4f}")
print(f"half gaps {1e3*(D0-asym):.0f} and {1e3*(D0+asym):.0f} meV:")
print(f"  E_1 = {1e3*E1_asym:.2f} meV, massive levels = {n_asym:.0f}")
print(f"remote-band coefficient = {remote:.2f} eV nm^2")
print(f"  E_1 = {1e3*E1_remote:.2f} meV")
print(f"mass anisotropy = {mass_ratio:.0f}, hbar v_z = {hv_slow:.4f} eV nm")
print(f"  E_1 = {1e3*E1_slow:.2f} meV, massive levels = {n_slow}")
for T, occ in occupation.items():
    print(f"T={T} K: kT = {1e3*kB*T:.2f} meV, E_1 occupation = {occ:.2e}")
print(f"field = {10*field:.3f} MV/cm, turning point = {turn:.1f} nm")
print(f"  massless-state tunnelling exponent = {exponent:.1f} (dimensionless)")
print("no test failed")
```

Running it gives:

```
half gap D0 = 100.0 meV
hbar v = 0.30 eV nm
velocity v = 4.558e+05 m/s
tanh length l = 10.0 nm
10-90 percent width = 21.97 nm
threshold length hbar v/D0 = 3.00 nm
ratio s = 3.3333
number of massive levels = 3
E_0 at k=0, formula = 0.00 meV
E_1 at k=0, formula = 71.41 meV
E_2 at k=0, formula = 91.65 meV
E_3 at k=0, formula = 99.50 meV
amplitude decay length, n=0 = 3.00 nm
amplitude decay length, n=1 = 4.29 nm
amplitude decay length, n=2 = 7.50 nm
amplitude decay length, n=3 = 30.00 nm
wide-junction estimate of E_1 = 77.46 meV
massless-state density FWHM = 9.28 nm
test wavevector k = 0.100 1/nm
E(k), n=0, diagonalized = 30.000 meV
E(k), n=0, formula = 30.000 meV
E(k), n=1, diagonalized = 77.460 meV
E(k), n=1, formula = 77.460 meV
E(k), n=2, diagonalized = 96.437 meV
E(k), n=2, formula = 96.437 meV
E(k), n=3, diagonalized = 103.923 meV
E(k), n=3, formula = 103.923 meV
continuum edge at k = 104.403 meV
largest level deviation = 1.5e-05 meV
massless state: chirality = 1.0000
pseudospin x, y = 0.8000, 0.6000
massive levels counted at s=0.500: 0
massive levels counted at s=0.950: 0
massive levels counted at s=1.050: 1
massive levels counted at s=1.950: 1
massive levels counted at s=2.050: 2
massive levels counted at s=3.333: 3
narrow test junction l = 2.40 nm: cone only
sheet density filling cone to E_1 = 4.51e+11 cm^-2 per valley
midgap offset amplitude = 20.0 meV
  E_1 = 67.69 meV, cone speed ratio = 0.9798
half gaps 90 and 110 meV:
  E_1 = 70.68 meV, massive levels = 2
remote-band coefficient = 0.10 eV nm^2
  E_1 = 71.39 meV
mass anisotropy = 10, hbar v_z = 0.0949 eV nm
  E_1 = 42.51 meV, massive levels = 10
T=77 K: kT = 6.64 meV, E_1 occupation = 2.12e-05
T=300 K: kT = 25.85 meV, E_1 occupation = 5.94e-02
field = 0.010 MV/cm, turning point = 100.0 nm
  massless-state tunnelling exponent = 47.7 (dimensionless)
no test failed
```
